# Filling, drying and hysteresis of a slit pore in lattice-gas DFT: a numerical check

```python
"""Filling and drying of a slit pore in mean-field lattice-gas DFT.

Result under test: Picard iteration from an empty (full) slit gives the lowest
(highest) stationary density profile; these are the filling (drying) branches.
If each branch has a single jump, their grand potentials cross once, at the
equilibrium transition, and the distance between the two branch ends is the
mean-field hysteresis width.

Symbols (energies in units of the neighbour attraction eps, lengths in sites):
  rho  site densities          J     matrix of neighbour couplings
  mu   chemical potential      T     thermal energy kT/eps
  base site fields other than mu (wall attraction, vapour at open mouths)
Bulk saturation lies at mu = -3 and the bulk critical point at T = 1.5.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq

# Rough values for butadiene, and round choices for the slit
critical_K, temperature_K = 430.0, 300.0
spacing_nm, saturation_torr = 0.5, 2200.0
layers, wall_strength = 4, 0.9
MU_SAT = -3.0
eps_joule = const.k * critical_K / 1.5
eps_mev = eps_joule / const.e * 1e3
T = const.k * temperature_K / eps_joule
site_volume = (spacing_nm * 1e-9) ** 3


def chain(n, ring=False):
    m = np.eye(n, k=1) + np.eye(n, k=-1)
    if ring:
        m[0, -1] = m[-1, 0] = 1.0
    return m


def slit_coupling(height):
    """Laterally uniform slit: four neighbours lie in the same layer."""
    return 4.0 * np.eye(height) + chain(height)


def long_coupling(length, height, ring):
    """Slit resolved along its length, uniform in the third direction."""
    return (2.0 * np.eye(length * height)
            + np.kron(chain(length, ring), np.eye(height))
            + np.kron(np.eye(length), chain(height)))


def walls(height, strength):
    field = np.zeros(height)
    field[0] += strength
    field[-1] += strength
    return field


def update(J, field, rho, t):
    return 1.0 / (1.0 + np.exp(-(field + J @ rho) / t))


def solve(J, field, start, tol=1e-12, t=T, stop_at_half=False):
    """Picard iteration; ordered starts allow a decision at half filling."""
    rho = np.zeros(len(field)) + start
    for step in range(1_000_000):
        new = update(J, field, rho, t)
        if step % 10 == 0:
            if np.abs(new - rho).max() < tol:
                return new
            if stop_at_half and (new.mean() - 0.5) * (start - 0.5) < 0:
                return new
        rho = new
    raise RuntimeError("Picard iteration did not converge")


def omega(J, field, rho, t=T):
    entropy = rho * np.log(rho) + (1 - rho) * np.log(1 - rho)
    return t * entropy.sum() - 0.5 * rho @ J @ rho - field @ rho


def branch_end(J, base, start, width=1e-5, tol=1e-10):
    """Bisection for the mu at which the branch begun at 'start' jumps.

    The branch must have one jump only, and this jump must cross half filling.
    """
    low, high = -4.5, -1.5
    while high - low > width:
        mid = 0.5 * (low + high)
        rho = solve(J, base + mid, start, tol, stop_at_half=True)
        if rho.mean() > 0.5:
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


def gap(J, base, mu):
    """Grand potential of the drying branch minus that of the filling one."""
    field = base + mu
    return (omega(J, field, solve(J, field, 1.0))
            - omega(J, field, solve(J, field, 0.0)))


def crossing(J, base, dry, fill, target=0.0):
    margin = 0.02 * (fill - dry)
    return brentq(lambda mu: gap(J, base, mu) - target,
                  dry + margin, fill - margin, xtol=1e-12)


# ---------- the example: branch ends and equilibrium ----------
J, base = slit_coupling(layers), walls(layers, wall_strength)
mu_fill = branch_end(J, base, 0.0, width=1e-7)
mu_dry = branch_end(J, base, 1.0, width=1e-7)
mu_eq = crossing(J, base, mu_dry, mu_fill)
vapour = solve(J, base + mu_eq, 0.0)
liquid = solve(J, base + mu_eq, 1.0)
omega_eq = omega(J, base + mu_eq, vapour)
assert mu_dry < mu_eq < mu_fill

# Stationarity, by finite differences of the grand potential itself
for profile in (vapour, liquid):
    for site in range(layers):
        shift = np.zeros(layers)
        shift[site] = 1e-5
        slope = (omega(J, base + mu_eq, profile + shift)
                 - omega(J, base + mu_eq, profile - shift)) / 2e-5
        assert abs(slope) < 1e-6

# Any start: omega never rises, and the result lies between the extremes
rng = np.random.default_rng(3)
assert np.linalg.eigvalsh(J).min() > 0
for trial in range(20):
    rho = rng.uniform(0.01, 0.99, layers)
    value = omega(J, base + mu_eq, rho)
    for step in range(100):
        rho = update(J, base + mu_eq, rho, T)
        new_value = omega(J, base + mu_eq, rho)
        assert new_value <= value + 1e-12
        value = new_value
    rho = solve(J, base + mu_eq, rho)
    assert np.all(rho >= vapour - 1e-8) and np.all(rho <= liquid + 1e-8)

# Slope of the grand potential along each branch is minus the filling
for start, profile in ((0.0, vapour), (1.0, liquid)):
    values = [omega(J, base + m, solve(J, base + m, start))
              for m in (mu_eq - 1e-4, mu_eq + 1e-4)]
    assert abs((values[1] - values[0]) / 2e-4 + profile.sum()) < 1e-5

# Slow scans up and down agree with cold starts from empty and full
ratios = [0.60, 0.70, 0.80, 0.90, 1.00]
scan_mu = [MU_SAT + T * math.log(r) for r in ratios]
up, down = [], []
rho = np.zeros(layers)
for m in scan_mu:
    rho = solve(J, base + m, rho)
    assert np.allclose(rho, solve(J, base + m, 0.0), atol=1e-8)
    up.append(rho.mean())
rho = np.ones(layers)
for m in reversed(scan_mu):
    rho = solve(J, base + m, rho)
    assert np.allclose(rho, solve(J, base + m, 1.0), atol=1e-8)
    down.insert(0, rho.mean())

# Independent road: loop mu(N) at fixed filling N, mirror-symmetric profiles
half = layers // 2
J_half = J[:half, :half] + J[:half, half:][:, ::-1]
fillings = np.linspace(vapour.sum(), liquid.sum(), 801)
rho, mu, loop = vapour[:half].copy(), mu_eq, []
for N in fillings:
    for newton in range(8):
        residual = np.append(T * np.log(rho / (1 - rho)) - J_half @ rho
                             - base[:half] - mu, 2 * rho.sum() - N)
        A = np.zeros((half + 1, half + 1))
        A[:half, :half] = np.diag(T / (rho * (1 - rho))) - J_half
        A[:half, half] = -1.0
        A[half, :half] = 2.0
        change = np.linalg.solve(A, -residual)
        rho, mu = rho + change[:half], mu + change[half]
    assert np.abs(change).max() < 1e-9
    loop.append(mu)
loop = np.array(loop)
area = simpson(loop - mu_eq, x=fillings)
upper_area = simpson(np.maximum(loop - mu_eq, 0), x=fillings)
assert abs(loop[-1] - mu_eq) < 1e-7
assert abs(area) < 1e-6 and upper_area > 0.01
assert abs(loop.max() - mu_fill) < 2e-5
assert abs(loop.min() - mu_dry) < 2e-5

# The softest mode near a branch end is laterally uniform
for start, m in ((0.0, mu_fill - 1e-3), (1.0, mu_dry + 1e-3)):
    rho = solve(J, base + m, start)
    column = np.diag(T / (rho * (1 - rho))) - J
    long_rho = np.tile(rho, 24)
    ring = (np.diag(T / (long_rho * (1 - long_rho)))
            - long_coupling(24, layers, True))
    softest = np.linalg.eigvalsh(column)[0]
    assert softest > 0
    assert abs(np.linalg.eigvalsh(ring)[0] - softest) < 1e-9

# Neutral walls: particle-hole symmetry and the pore critical point
neutral = walls(layers, 0.5)
n_fill, n_dry = branch_end(J, neutral, 0.0), branch_end(J, neutral, 1.0)
neutral_eq = crossing(J, neutral, n_dry, n_fill)
assert abs(neutral_eq - MU_SAT) < 1e-8
assert abs(n_fill + n_dry - 2 * MU_SAT) < 3e-5
t_pore = (4 + 2 * math.cos(math.pi / (layers + 1))) / 4
assert solve(J, neutral + MU_SAT, 0.0, t=0.98 * t_pore).mean() < 0.45
assert abs(solve(J, neutral + MU_SAT, 0.0, t=1.02 * t_pore).mean() - 0.5) < 1e-6

# Kelvin limit for weaker walls, with wall tensions from a 40-layer slit
J_bulk = np.array([[6.0]])
bulk_v = solve(J_bulk, np.array([MU_SAT]), 0.0)
bulk_l = solve(J_bulk, np.array([MU_SAT]), 1.0)
delta_rho = (bulk_l - bulk_v)[0]
tension_gap = gap(slit_coupling(40), walls(40, 0.7), MU_SAT)
kelvin_ratio = {}
for height in (4, 8, 32):
    Jh, bh = slit_coupling(height), walls(height, 0.7)
    eq = crossing(Jh, bh, branch_end(Jh, bh, 1.0), branch_end(Jh, bh, 0.0))
    kelvin_ratio[height] = (eq - MU_SAT) / (tension_gap / (height * delta_rho))
assert abs(kelvin_ratio[32] - 1) < 0.05
assert abs(kelvin_ratio[32] - 1) < abs(kelvin_ratio[4] - 1)

# ---------- neglected effects ----------
# Open ends: bulk vapour of fixed density stands at both mouths
open_length = 30
mouth = solve(J_bulk, np.array([mu_eq]), 0.0)[0]
J_open = long_coupling(open_length, layers, False)
base_open = np.tile(base, open_length)
base_open[:layers] += mouth
base_open[-layers:] += mouth
open_fill = branch_end(J_open, base_open, 0.0, width=1e-3, tol=1e-8)
open_dry = branch_end(J_open, base_open, 1.0, width=1e-3, tol=1e-8)
assert abs(open_fill - mu_fill) < 0.02
assert abs(open_dry - mu_eq) < 0.25 * (mu_eq - mu_dry)


def edge_energy(length):
    """Free energy per length of a liquid-vapour edge across the slit."""
    Jr = long_coupling(length, layers, True)
    field = np.tile(base, length) + mu_eq
    rho = np.concatenate([np.tile(liquid, length // 2),
                          np.tile(vapour, length // 2)])
    for step in range(4000):
        rho = update(Jr, field, rho, T)
    return (omega(Jr, field, rho) - length * omega_eq) / 2


# Thermal nucleation of a disc of the new phase, classical estimate
tau = edge_energy(40)
assert tau > 0 and abs(edge_energy(24) / tau - 1) < 0.01
area_um2, hold_s, attempts_per_s = 1.0, 1.0, 1e12
sites = area_um2 * 1e6 / spacing_nm ** 2
budget = math.log(sites * attempts_per_s * hold_s)
drive = math.pi * tau ** 2 / (budget * T)
radius = tau / drive
radii = np.linspace(0, 2 * radius, 2001)
disc_cost = 2 * np.pi * radii * tau - np.pi * radii ** 2 * drive
assert abs(disc_cost.max() / T - budget) < 1e-3 * budget
assert radius > layers
thermal_dry = crossing(J, base, mu_dry, mu_fill, drive)
thermal_fill = crossing(J, base, mu_dry, mu_fill, -drive)
assert mu_dry < thermal_dry < mu_eq < thermal_fill < mu_fill

# Correlations: Bethe approximation for the bulk critical temperature
t_bethe = brentq(lambda t: 5 * math.tanh(0.25 / t) - 1, 0.5, 3.0)


def bethe_order(t):
    u = 1.0
    for step in range(5000):
        u = 5 * math.atanh(math.tanh(0.25 / t) * math.tanh(u))
    return u


assert bethe_order(0.98 * t_bethe) > 0.1
assert bethe_order(1.02 * t_bethe) < 1e-6

# Vapour law of the lattice gas, and capillary tension at the transition
lattice_sat = -omega(J_bulk, np.array([MU_SAT]), bulk_v)
field_eq = np.array([mu_eq])
omega_v = omega(J_bulk, field_eq, solve(J_bulk, field_eq, 0.0))
omega_l = omega(J_bulk, field_eq, solve(J_bulk, field_eq, 1.0))
lattice_ratio = -omega_v / lattice_sat
lattice_sat_torr = lattice_sat * eps_joule / site_volume / const.torr
pull_pa = (omega_l - omega_v) * eps_joule / site_volume

# Bending of one cantilever wall under this tension
modulus, thick, tall = 150e9, 10e-9, 50e-9
stiffness = modulus * thick ** 3 / 12
bend = 1.5 * pull_pa * tall ** 4 / (modulus * thick ** 3)
moment_integral = quad(lambda s: pull_pa * (1 - s) ** 2 / 2 * (1 - s), 0, 1)[0]
assert abs(moment_integral * tall ** 4 / stiffness / bend - 1) < 1e-9


def relative(m):
    return math.exp((m - MU_SAT) / T)


def report(name, m):
    print(f"{name}: mu/eps {m:.4f}, p/psat {relative(m):.3f}, "
          f"{relative(m) * saturation_torr:.0f} Torr")


print(f"rough critical temperature {critical_K:.0f} K, used at {temperature_K:.0f} K")
print(f"rough spacing {spacing_nm} nm, rough psat {saturation_torr:.0f} Torr")
print(f"slit: {layers} layers, {layers * spacing_nm:.1f} nm, wall {wall_strength} eps")
print(f"eps {eps_mev:.2f} meV, wall {wall_strength * eps_mev:.2f} meV, kT/eps {T:.4f}")
print(f"bulk densities at saturation: {bulk_v[0]:.4f} and {bulk_l[0]:.4f} per site")
print("isotherm: p/psat, mu/eps, mean density filling, drying")
for r, m, a, b in zip(ratios, scan_mu, up, down):
    print(f"  {r:.2f}  {m:.4f}  {a:.4f}  {b:.4f}")
report("filling branch ends", mu_fill)
report("equilibrium", mu_eq)
report("drying branch ends", mu_dry)
width = mu_fill - mu_dry
width_torr = (relative(mu_fill) - relative(mu_dry)) * saturation_torr
print(f"hysteresis width {width:.4f} eps = {width * eps_mev:.2f} meV")
print(f"hysteresis width in pressure {width_torr:.0f} Torr")
print("vapour profile at equilibrium:", np.round(vapour, 4))
print("liquid profile at equilibrium:", np.round(liquid, 4))
print(f"common grand potential {omega_eq:.6f} eps per lateral site")
print(f"fillings N at equilibrium {vapour.sum():.4f} and {liquid.sum():.4f}")
print(f"loop: net area {area:.1e} eps, upper lobe {upper_area:.4f} eps")
print(f"loop extrema mu/eps {loop.max():.5f} and {loop.min():.5f}")
print(f"neutral walls: equilibrium mu/eps {neutral_eq:.6f}")
print(f"neutral walls: pore critical temperature {t_pore / 1.5 * critical_K:.0f} K")
for height, ratio in kelvin_ratio.items():
    print(f"wall 0.7 eps, {height} layers: shift / Kelvin shift {ratio:.3f}")
print(f"open slit length {open_length * spacing_nm:.0f} nm, mu resolved to 0.001 eps")
report("open slit fills", open_fill)
report("open slit dries", open_dry)
print(f"edge energy {tau:.4f} eps per site = {tau * eps_mev / spacing_nm:.2f} meV/nm")
print(f"nucleation: {area_um2:.0f} um2, {hold_s:.0f} s, {attempts_per_s:.0e} /s per site")
print(f"allowed barrier {budget:.1f} kT, critical radius {radius * spacing_nm:.1f} nm")
report("thermal filling", thermal_fill)
report("thermal drying", thermal_dry)
thermal_width = thermal_fill - thermal_dry
print(f"thermal width {thermal_width * eps_mev:.3f} meV, "
      f"{100 * thermal_width / width:.2f} % of mean-field width")
print(f"Bethe bulk critical temperature, same eps: {t_bethe / 1.5 * critical_K:.0f} K")
print(f"lattice-gas saturation pressure {lattice_sat_torr:.0f} Torr")
print(f"lattice-gas p/psat at equilibrium {lattice_ratio:.3f}")
print(f"capillary tension at equilibrium {pull_pa / 1e6:.2f} MPa")
print(f"wall {thick * 1e9:.0f} nm thick, {tall * 1e9:.0f} nm high, {modulus / 1e9:.0f} GPa")
print(f"tip deflection, thin beam on a rigid root: {bend * 1e9:.3f} nm")
print("no test failed")
```

Running it gives:

```
rough critical temperature 430 K, used at 300 K
rough spacing 0.5 nm, rough psat 2200 Torr
slit: 4 layers, 2.0 nm, wall 0.9 eps
eps 24.70 meV, wall 22.23 meV, kT/eps 1.0465
bulk densities at saturation: 0.0846 and 0.9154 per site
isotherm: p/psat, mu/eps, mean density filling, drying
  0.60  -3.5346  0.0806  0.0806
  0.70  -3.3733  0.1033  0.8142
  0.80  -3.2335  0.1338  0.8728
  0.90  -3.1103  0.1844  0.8984
  1.00  -3.0000  0.9145  0.9145
filling branch ends: mu/eps -3.0497, p/psat 0.954, 2098 Torr
equilibrium: mu/eps -3.1834, p/psat 0.839, 1846 Torr
drying branch ends: mu/eps -3.4008, p/psat 0.682, 1500 Torr
hysteresis width 0.3511 eps = 8.67 meV
hysteresis width in pressure 598 Torr
vapour profile at equilibrium: [0.2202 0.0792 0.0792 0.2202]
liquid profile at equilibrium: [0.8857 0.8834 0.8834 0.8857]
common grand potential -0.433077 eps per lateral site
fillings N at equilibrium 0.5988 and 3.5383
loop: net area 1.1e-11 eps, upper lobe 0.1692 eps
loop extrema mu/eps -3.04970 and -3.40076
neutral walls: equilibrium mu/eps -3.000000
neutral walls: pore critical temperature 403 K
wall 0.7 eps, 4 layers: shift / Kelvin shift 1.114
wall 0.7 eps, 8 layers: shift / Kelvin shift 1.057
wall 0.7 eps, 32 layers: shift / Kelvin shift 1.014
open slit length 15 nm, mu resolved to 0.001 eps
open slit fills: mu/eps -3.0487, p/psat 0.955, 2100 Torr
open slit dries: mu/eps -3.1857, p/psat 0.837, 1842 Torr
edge energy 0.5997 eps per site = 29.63 meV/nm
nucleation: 1 um2, 1 s, 1e+12 /s per site
allowed barrier 42.8 kT, critical radius 11.9 nm
thermal filling: mu/eps -3.1748, p/psat 0.846, 1862 Torr
thermal drying: mu/eps -3.1920, p/psat 0.832, 1831 Torr
thermal width 0.424 meV, 4.88 % of mean-field width
Bethe bulk critical temperature, same eps: 354 K
lattice-gas saturation pressure 16866 Torr
lattice-gas p/psat at equilibrium 0.809
capillary tension at equilibrium 4.80 MPa
wall 10 nm thick, 50 nm high, 150 GPa
tip deflection, thin beam on a rigid root: 0.300 nm
no test failed
```
